# Third-harmonic aliasing in a four-phase time-of-flight pixel: verification in Python

```python
"""Four-phase time-of-flight pixel: aliasing of the third harmonic.

Correlation: C(theta) = sum_m K_m exp(i m (theta - phi)), phi = 4 pi f d / c.
Samples at theta = 0, pi/2, pi, 3pi/2; Z = sum_k C_k exp(i theta_k);
estimated phase = arg Z. With K_m = |K_m| exp(i a_m), r3 = |K_3|/|K_1| < 1,
psi = 4 phi - a_1 - a_3, no odd harmonics above the third, and the constant
offset -a_1 removed, the claim is
    phase error = -atan2(r3 sin psi, 1 + r3 cos psi),
four periods per unambiguous range c/(2f), peak value arcsin(r3).
The claim is tested on sampled waveforms. A time-domain pixel model then shows
how far higher harmonics move the error from this formula.
"""
import numpy as np
from scipy.constants import c

rng = np.random.default_rng(7)
NPH = 4096
phi = 2 * np.pi * np.arange(NPH) / NPH


def phasor(waveform, phases, steps=4):
    """Sum of equally spaced samples times exp(i theta)."""
    total = 0
    for k in range(steps):
        theta = 2 * np.pi * k / steps
        total = total + waveform(theta - phases) * np.exp(1j * theta)
    return total


def phase_error(z, phases, offset=0.0):
    return np.angle(z * np.exp(-1j * (phases + offset)))


def cycle_amplitude(error, n):
    return 2 * abs(np.fft.fft(error)[n]) / len(error)


# ---- third harmonic alone: sampled waveform against the closed formula ----
for r in (0.05, 0.3, 0.9):
    a1, a3 = rng.uniform(-1, 1, 2)
    wave = lambda x: 3 + np.cos(x + a1) + r * np.cos(3 * x + a3)
    err = phase_error(phasor(wave, phi), phi, -a1)
    psi = 4 * phi - a1 - a3
    formula = -np.arctan2(r * np.sin(psi), 1 + r * np.cos(psi))
    assert np.max(abs(err - formula)) < 1e-11
    # finite phase grid limits the location of the peak
    assert abs(np.max(abs(err)) - np.arcsin(r)) < 1e-4
    for n in (1, 2, 3):
        assert abs(cycle_amplitude(err, 4 * n) - r**n / n) < 1e-10
    err8 = phase_error(phasor(wave, phi, 8), phi, -a1)
    assert np.max(abs(err8)) < 1e-12

# ---- cycles produced by each harmonic, found from the error spectrum ----
cycles = {}
for m in range(2, 10):
    wave = lambda x: 2 + np.cos(x) + 0.05 * np.cos(m * x + 0.7)
    err = phase_error(phasor(wave, phi), phi)
    spectrum = abs(np.fft.rfft(err))
    cycles[m] = 0 if np.max(abs(err)) < 1e-12 else 1 + int(np.argmax(spectrum[1:]))
assert cycles == {2: 0, 3: 4, 4: 0, 5: 4, 6: 0, 7: 8, 8: 0, 9: 8}

# ---- quarter-range periodicity for a waveform with many harmonics ----
amps = 0.15 * rng.normal(size=12) / np.arange(2, 14)
args = rng.uniform(0, 2 * np.pi, 12)
wave = lambda x: 2 + np.cos(x) + sum(
    q * np.cos(m * x + p) for m, q, p in zip(range(2, 14), amps, args))
err = phase_error(phasor(wave, phi), phi)
assert np.max(abs(err)) > 1e-3
assert np.max(abs(err - np.roll(err, NPH // 4))) < 1e-11

# ---- limits of a one-to-one estimate, and winding for a strong harmonic ----
min_slope = {}
for r in (0.32, 0.35, 1.2):
    wave = lambda x: np.cos(x) + r * np.cos(3 * x)
    z = phasor(wave, np.append(phi, 2 * np.pi))
    est = np.unwrap(np.angle(z))
    min_slope[r] = np.min(np.diff(est)) * NPH / (2 * np.pi)
    turns = (est[-1] - est[0]) / (2 * np.pi)
    assert abs(turns - (1 if r < 1 else -3)) < 1e-9
    if r < 1:
        assert abs(min_slope[r] - (1 - 3 * r) / (1 + r)) < 1e-4
assert min_slope[0.32] > 0 > min_slope[0.35]

# ---- example: time-domain photocurrent integrated over a square gate ----
freq = 100e6
period = 1 / freq
half = period / 2
omega = 2 * np.pi * freq
taus = (0.5e-9, 0.6e-9)
to_mm = 1e3 * c / (4 * np.pi * freq)
nodes, weights = np.polynomial.legendre.leggauss(32)


def photocurrent(t, time_constants):
    """Periodic response of two cascaded first-order stages to a square."""
    x = np.mod(t, period)
    on = x < half
    since_switch = np.where(on, x, x - half)

    def stage(tau):
        decay = np.exp(-since_switch / tau) / (1 + np.exp(-half / tau))
        return np.where(on, 1 - decay, decay)
    ta, tb = time_constants
    return (ta * stage(ta) - tb * stage(tb)) / (ta - tb)


def correlation(x, time_constants=taus):
    """Gate integral over one period; x = gate phase minus light phase."""
    start = np.mod(np.asarray(x, float) / omega, period)
    switch = (np.floor(start / half) + 1) * half
    total = 0
    for lo, hi in ((start, switch), (switch, start + half)):
        width = (hi - lo) / 2
        t = ((hi + lo) / 2)[..., None] + width[..., None] * nodes
        total = total + width * (photocurrent(t, time_constants) @ weights)
    return total / period


def coefficient(m):
    """Fourier coefficient of the correlation for odd m."""
    return 1 / (np.pi**2 * m**2 * (1 + 1j * m * omega * taus[0])
                * (1 + 1j * m * omega * taus[1]))


measured = np.fft.fft(correlation(phi)) / NPH
for m in (1, 3, 5, 7, 9):
    assert abs(measured[m] - coefficient(m)) < 1e-9
assert abs(measured[0] - 0.25) < 1e-9 and abs(measured[2]) < 1e-9

K = {m: coefficient(m) for m in (1, 3, 5, 7)}
ratio = {m: abs(K[m] / K[1]) for m in K}
arg = {m: np.angle(K[m]) for m in K}
offset = -arg[1]
z_device = phasor(correlation, phi)
orders = -1 + 4 * np.arange(-300, 301)
z_series = sum(4 * coefficient(m) * np.exp(-1j * m * phi) for m in orders)
assert np.max(abs(z_device - z_series)) < 1e-8

device = phase_error(z_device, phi, offset)


def third_only(phases):
    angle = 4 * phases - arg[1] - arg[3]
    return -np.arctan2(ratio[3] * np.sin(angle), 1 + ratio[3] * np.cos(angle))


residual = np.max(abs(device - third_only(phi)))
higher = sum(abs(coefficient(m)) for m in range(5, 2001, 2)) / abs(K[1])
assert residual < np.arcsin(higher / (1 - ratio[3]))
centred = device - device.mean()
crossings = int(np.sum(np.sign(centred) != np.sign(np.roll(centred, 1))))
assert crossings == 8
first_order = abs(-ratio[3] * np.exp(-1j * (arg[1] + arg[3]))
                  + ratio[5] * np.exp(1j * (arg[1] - arg[5])))
amp4, amp8 = cycle_amplitude(device, 4), cycle_amplitude(device, 8)
assert abs(first_order - amp4) < 3e-4
assert amp4 > 5 * amp8
device8 = phase_error(phasor(correlation, phi, 8), phi, offset)
assert np.max(abs(device8)) < 0.2 * np.max(abs(device))

# ---- ideal square light and gate give a triangular correlation ----
triangle = lambda x: 1 - 2 * abs(np.angle(np.exp(1j * x))) / np.pi
ideal_peak = np.max(abs(phase_error(phasor(triangle, phi), phi)))
assert abs(ideal_peak - (1 / 9 - 1 / 25)) < 0.002

# ---- one target, in electrons per sample ----
distance = 0.5
phi_t = 4 * np.pi * freq * distance / c
signal_mean, ambient = 1.0e4, 1.0e4
gate_phases = np.arange(4) * np.pi / 2
counts = ambient + 4 * signal_mean * correlation(gate_phases - phi_t)
z_t = np.sum(counts * np.exp(1j * gate_phases))
raw_phase = np.mod(np.angle(z_t), 2 * np.pi)
err_t = phase_error(z_t, phi_t, offset)
contrast = 2 * abs(K[1]) / 0.25

# ---- effects outside the third-harmonic model ----
noise = np.sqrt(counts[0] + counts[2]) / abs(z_t)
frames = rng.poisson(counts, size=(200000, 4)) @ np.exp(1j * gate_phases)
noise_mc = np.std(np.angle(frames / z_t))
assert abs(noise_mc / noise - 1) < 0.01

skew_time = 20e-12
skew = omega * skew_time
skew_err = phase_error(np.cos(phi) + 1j * np.sin(phi - skew), phi)
skew_amp = cycle_amplitude(skew_err, 2)
assert abs(skew_amp / (skew / 2) - 1) < 0.01

second_return = 0.02
z_direct = phasor(correlation, np.array([phi_t]))
z_both = z_direct + second_return * phasor(correlation, phi_t + phi)
multipath = np.max(abs(np.angle(z_both / z_direct)))
assert 0.8 < multipath / second_return < 1.3

slower = tuple(1.1 * t for t in taus)
drifted = phase_error(phasor(lambda x: correlation(x, slower), phi), phi, offset)
drift_shift = drifted.mean() - device.mean()
drift_amp4 = cycle_amplitude(drifted, 4)
assert drift_shift > 0 and drift_amp4 < amp4

# ---- printed results ----
print("Error cycles per range, by harmonic:", cycles)
print(f"Minimum slope of estimate, r3=0.32: {min_slope[0.32]:.4f}")
print(f"Minimum slope of estimate, r3=0.35: {min_slope[0.35]:.4f}")
print(f"Ideal square waves, peak error: {ideal_peak:.4f} rad")
print(f"Ideal square waves, third alone: {np.arcsin(1/9):.4f} rad")
print(f"Modulation frequency: {freq/1e6:.0f} MHz")
print(f"Laser time constant: {taus[0]*1e9:.1f} ns")
print(f"Collection time constant: {taus[1]*1e9:.1f} ns")
print(f"Unambiguous range: {c/(2*freq):.4f} m")
print(f"Distance period of error: {c/(8*freq):.4f} m")
print(f"Distance per phase: {to_mm:.2f} mm/rad")
for m in K:
    print(f"Harmonic {m}: |K|={abs(K[m]):.6f}, ratio={ratio[m]:.5f}, "
          f"arg={arg[m]:.4f} rad")
print(f"Constant offset: {offset:.4f} rad = {offset*to_mm:.1f} mm")
print(f"Third alone, peak error: {np.arcsin(ratio[3]):.5f} rad"
      f" = {np.arcsin(ratio[3])*to_mm:.2f} mm")
print(f"Full waveform, peak error: {np.max(abs(device))*to_mm:.2f} mm")
print(f"Full waveform, mean error: {device.mean()*to_mm:.3f} mm")
print(f"Four-cycle amplitude, full: {amp4*to_mm:.2f} mm")
print(f"Four-cycle amplitude, first order 3+5: {first_order*to_mm:.2f} mm")
print(f"Eight-cycle amplitude, full: {amp8*to_mm:.2f} mm")
print(f"Zero crossings of centred error per range: {crossings}")
print(f"Largest gap, full minus third alone: {residual*to_mm:.2f} mm")
print(f"Eight-step sampling, peak error: {np.max(abs(device8))*to_mm:.3f} mm")
print(f"Target distance: {distance:.3f} m")
print(f"Target phase: {phi_t:.4f} rad")
print(f"Mean signal per sample: {signal_mean:.0f} electrons")
print(f"Ambient per sample: {ambient:.0f} electrons")
print("Samples C0..C3:", " ".join(f"{v:.1f}" for v in counts), "electrons")
print(f"C0-C2: {z_t.real:.1f} electrons")
print(f"C1-C3: {z_t.imag:.1f} electrons")
print(f"Raw phase: {raw_phase:.4f} rad")
print(f"Phase after offset removal: {raw_phase-offset:.4f} rad")
print(f"Distance after offset removal: {(raw_phase-offset)*to_mm/1e3:.4f} m")
print(f"Target error, full: {err_t:.5f} rad = {err_t*to_mm:.2f} mm")
print(f"Target error, third alone: {third_only(phi_t):.5f} rad"
      f" = {third_only(phi_t)*to_mm:.2f} mm")
print(f"Signal modulation contrast: {contrast:.4f}")
print(f"Shot noise, formula: {noise*to_mm:.2f} mm rms")
print(f"Shot noise, simulated: {noise_mc*to_mm:.2f} mm rms")
print(f"Quadrature skew: {skew_time*1e12:.0f} ps")
print(f"Skew, two-cycle amplitude, pure sinusoid: {skew_amp*to_mm:.2f} mm")
print(f"Second return, relative strength: {second_return:.2f}")
print(f"Second return, worst error: {multipath*to_mm:.2f} mm")
print(f"Time constants +10 %, mean shift: {drift_shift*to_mm:.2f} mm")
print(f"Time constants +10 %, four-cycle amplitude: {drift_amp4*to_mm:.2f} mm")
print("OK")
```

Printed output:

```
Error cycles per range, by harmonic: {2: 0, 3: 4, 4: 0, 5: 4, 6: 0, 7: 8, 8: 0, 9: 8}
Minimum slope of estimate, r3=0.32: 0.0303
Minimum slope of estimate, r3=0.35: -0.0370
Ideal square waves, peak error: 0.0711 rad
Ideal square waves, third alone: 0.1113 rad
Modulation frequency: 100 MHz
Laser time constant: 0.5 ns
Collection time constant: 0.6 ns
Unambiguous range: 1.4990 m
Distance period of error: 0.3747 m
Distance per phase: 238.57 mm/rad
Harmonic 1: |K|=0.090449, ratio=1.00000, arg=-0.6649 rad
Harmonic 3: |K|=0.005427, ratio=0.06000, arg=-1.6026 rad
Harmonic 5: |K|=0.001020, ratio=0.01128, arg=-2.0869 rad
Harmonic 7: |K|=0.000303, ratio=0.00335, arg=-2.3526 rad
Constant offset: 0.6649 rad = 158.6 mm
Third alone, peak error: 0.06003 rad = 14.32 mm
Full waveform, peak error: 13.29 mm
Full waveform, mean error: 0.121 mm
Four-cycle amplitude, full: 12.67 mm
Four-cycle amplitude, first order 3+5: 12.69 mm
Eight-cycle amplitude, full: 0.68 mm
Zero crossings of centred error per range: 8
Largest gap, full minus third alone: 3.57 mm
Eight-step sampling, peak error: 0.745 mm
Target distance: 0.500 m
Target phase: 2.0958 rad
Mean signal per sample: 10000 electrons
Ambient per sample: 10000 electrons
Samples C0..C3: 13337.8 22280.5 26662.2 17719.5 electrons
C0-C2: -13324.3 electrons
C1-C3: 4560.9 electrons
Raw phase: 2.8118 rad
Phase after offset removal: 2.1469 rad
Distance after offset removal: 0.5122 m
Target error, full: 0.05104 rad = 12.18 mm
Target error, third alone: 0.05757 rad = 13.74 mm
Signal modulation contrast: 0.7236
Shot noise, formula: 3.39 mm rms
Shot noise, simulated: 3.38 mm rms
Quadrature skew: 20 ps
Skew, two-cycle amplitude, pure sinusoid: 1.50 mm
Second return, relative strength: 0.02
Second return, worst error: 4.95 mm
Time constants +10 %, mean shift: 14.52 mm
Time constants +10 %, four-cycle amplitude: 12.03 mm
OK
```
